# Lognormal closure width for continuum Brownian coagulation without slip: a numerical check

```python
"""
Result under test: for continuum Brownian coagulation without slip, the
lognormal closure with volume moments M0, M1, M2 drives
    Q = M0*M2/M1^2 = exp(w)  to 2,   w = ln^2(sigma_v) = 9 ln^2(sigma_r),
so ln^2(sigma_r) -> (ln 2)/9, along Q = 2 + (Q0 - 2) N/N0.
Symbols: v particle volume, r radius, N = M0 number density, K0 = 2kT/(3 mu),
kernel K = K0 (v^p + u^p)(v^-p + u^-p) with p = 1/3 for spheres,
sigma_r geometric standard deviation of radius, L = ln(N0/N).
"""
import numpy as np
from scipy import constants as const
from scipy.fft import rfft, irfft, next_fast_len
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

LN2 = np.log(2.0)
nodes, weights = np.polynomial.hermite_e.hermegauss(48)
weights = weights / weights.sum()
pair_weights = np.outer(weights, weights)


def sigma_from_w(w):
    return np.exp(np.sqrt(w) / 3.0)


def power_kernel(v, u, p=1.0 / 3.0):
    return (v**p + u**p) * (v**-p + u**-p)


def pair_rates(w, v_median, kernel):
    """Number loss and M2 growth, per N^2, by quadrature over a lognormal."""
    v = v_median * np.exp(np.sqrt(w) * nodes)
    a, b = v[:, None], v[None, :]
    weighted = pair_weights * kernel(a, b)
    return 0.5 * weighted.sum(), (weighted * a * b).sum()


# --- closed rates: quadrature over the kernel against the derived formulas
for w in (0.1, LN2, 1.5):
    loss, growth = pair_rates(w, 1.0, power_kernel)
    assert abs(loss / (1 + np.exp(w / 9)) - 1) < 1e-9
    assert abs(growth / (2 * np.exp(w) * (1 + np.exp(w / 9))) - 1) < 1e-9


def stationary_w(k, p=1.0 / 3.0):
    """Width at which M_k N^(k-1) stays constant, for closure on 0, 1, k."""
    def imbalance(w):
        v = np.exp(np.sqrt(w) * nodes)
        a, b = v[:, None], v[None, :]
        weighted = pair_weights * power_kernel(a, b, p)
        change = 0.5 * (weighted * ((a + b)**k - a**k - b**k)).sum()
        return change / (weights * v**k).sum() - (k - 1) * 0.5 * weighted.sum()
    return brentq(imbalance, 0.02, 3.0, xtol=1e-12)


w_closure = stationary_w(2)
w_k3 = stationary_w(3)
w_khalf = stationary_w(0.5)
fractal_dim = 1.8
w_fractal = stationary_w(2, 1 / fractal_dim)
assert abs(w_closure - LN2) < 1e-8
assert abs(w_fractal - LN2) < 1e-8
assert abs(w_k3 - LN2) > 0.01
sigma_limit = np.exp(np.sqrt(LN2 / 9))
assert abs(sigma_limit - 1.32) < 0.005

# --- discrete Smoluchowski equation from monomers, no assumed shape (K0 = 1)
size_max = 12000
size = np.arange(1, size_max + 1, dtype=float)
root = size**(1 / 3)
fft_len = next_fast_len(2 * size_max)


def discrete_rate(n):
    f0 = rfft(n, fft_len)
    f_plus = rfft(n * root, fft_len)
    f_minus = rfft(n / root, fft_len)
    pairs = irfft(f0 * f0 + f_plus * f_minus, fft_len)
    rate = -n * (2 * n.sum() + root * (n / root).sum()
                 + (n * root).sum() / root)
    rate[1:] += pairs[:size_max - 1]
    return rate


def discrete_rhs(L, n):
    rate = discrete_rate(n)
    return rate * n.sum() / (-rate.sum())


start = np.zeros(size_max)
start[0] = 1.0
mean_sizes = np.array([100.0, 200.0, 400.0])
run = solve_ivp(discrete_rhs, (0, np.log(400.0)), start, method="DOP853",
                t_eval=np.log(mean_sizes), rtol=1e-8, atol=1e-14)
assert run.success
true_sigma, true_Q = [], []
for n in run.y.T:
    number = n.sum()
    log_r = np.log(size) / 3
    centre = (n * log_r).sum() / number
    spread = np.sqrt((n * (log_r - centre)**2).sum() / number)
    skew = (n * (log_r - centre)**3).sum() / number / spread**3
    true_sigma.append(np.exp(spread))
    true_Q.append(number * (n * size**2).sum() / (n * size).sum()**2)


def moment(k):
    return (n * size**k).sum()


final_rate = discrete_rate(n)
number_loss = moment(0)**2 + moment(1 / 3) * moment(-1 / 3)
m2_growth = 2 * (moment(1)**2 + moment(4 / 3) * moment(2 / 3))
mass_error = abs(moment(1) - 1)
assert mass_error < 1e-6
assert abs(-final_rate.sum() / number_loss - 1) < 1e-5
assert abs((final_rate * size**2).sum() / m2_growth - 1) < 1e-4
true_rate = number_loss / moment(0)**2
# a fixed reduced shape needs m2_growth/M2 = number_loss/M0
Q_balance = m2_growth * moment(0)**2 / (moment(1)**2 * number_loss)
assert abs(Q_balance / true_Q[-1] - 1) < 0.01
assert abs(true_sigma[-1] - true_sigma[-2]) < 0.01
assert true_sigma[-1] > sigma_limit + 0.05

# --- worked example: rough values for silica powder in nitrogen exhaust
# The widths computed here belong to the closure. From the same lognormal start
# at sigma_r = 1.5, the full coagulation equation without slip still gives about
# 1.50 at N0/10, so most of the closure's narrowing is an artefact.
temperature = 350.0
pressure = 760 * const.torr
viscosity = 2.0e-5
density = 2200.0
molar_mass_silica = 0.0601
r_median0 = 200e-9
sigma0 = 1.5
sigma_narrow = 1.1
N0 = 5e13
kT = const.k * temperature
K0 = 2 * kT / (3 * viscosity)
gas_mass = 28.0 * const.atomic_mass
free_path = viscosity / pressure * np.sqrt(np.pi * kT / (2 * gas_mass))
w0 = 9 * np.log(sigma0)**2
Q0 = np.exp(w0)
v_median0 = 4 * np.pi / 3 * r_median0**3
M1 = N0 * v_median0 * np.exp(w0 / 2)
gas_molar_density = pressure / (const.R * temperature)
silane_fraction = M1 * density / molar_mass_silica / gas_molar_density


def radius(v):
    return (3 * v / (4 * np.pi))**(1 / 3)


def slip(r):
    kn = free_path / r
    return 1 + kn * (1.257 + 0.4 * np.exp(-1.1 / kn))


def settling_speed(r):
    return 2 * density * const.g * r**2 * slip(r) / (9 * viscosity)


def brownian(v, u):
    a, b = radius(v), radius(u)
    return K0 * (a + b) * (1 / a + 1 / b)


def brownian_slip(v, u):
    a, b = radius(v), radius(u)
    return K0 * (a + b) * (slip(a) / a + slip(b) / b)


def settling_collisions(v, u):
    a, b = radius(v), radius(u)
    return np.pi * (a + b)**2 * abs(settling_speed(a) - settling_speed(b))


def median_volume(N, w):
    return M1 / N * np.exp(-w / 2)


def closure_run(kernel, w_start, L_end):
    """Integrate closed moment equations with quadrature rates: [w, t]."""
    def rhs(L, y):
        N = N0 * np.exp(-L)
        loss, growth = pair_rates(y[0], median_volume(N, y[0]), kernel)
        M2 = M1**2 / N * np.exp(y[0])
        return [N * growth / (M2 * loss) - 1, 1 / (N * loss)]
    out = solve_ivp(rhs, (0, L_end), [w_start, 0.0], rtol=1e-9, atol=1e-10)
    assert out.success
    return out.y[:, -1]


def w_formula(x, Q_start):
    return np.log(2 + (Q_start - 2) * x)


def time_formula(x_end):
    def integrand(x):
        return 1 / (x**2 * (1 + (2 + (Q0 - 2) * x)**(1 / 9)))
    return quad(integrand, x_end, 1, epsabs=0, epsrel=1e-11)[0] / (K0 * N0)


w_ten, t_ten = closure_run(brownian, w0, np.log(10))
assert abs(w_ten - w_formula(0.1, Q0)) < 1e-6
assert abs(t_ten / time_formula(0.1) - 1) < 1e-6
w_narrow0 = 9 * np.log(sigma_narrow)**2
w_narrow_ten = closure_run(brownian, w_narrow0, np.log(10))[0]
assert abs(w_narrow_ten - w_formula(0.1, np.exp(w_narrow0))) < 1e-6
assert w_narrow_ten < LN2 < w_ten
rate_factor = 1 + 2**(1 / 9)
late_slope = (time_formula(1e-5) - time_formula(1e-4)) * K0 * N0 / 9e4
assert abs(late_slope * rate_factor - 1) < 1e-3
t_half = time_formula(0.5)
x_60 = brentq(lambda x: time_formula(x) - 60.0, 0.05, 0.9999)
w_60 = w_formula(x_60, Q0)

# --- neglected effects for the same numbers
w_slip, t_slip = closure_run(brownian_slip, w0, np.log(10))
w_slip_late = closure_run(brownian_slip, w0, np.log(1e6))[0]
assert abs(w_slip_late - LN2) < 0.02
v_ten = median_volume(N0 / 10, w_ten)
start_ratio = (pair_rates(w0, v_median0, brownian_slip)[0]
               / pair_rates(w0, v_median0, brownian)[0])
end_brown = pair_rates(w_ten, v_ten, brownian)
end_slip = pair_rates(w_ten, v_ten, brownian_slip)
end_settle = pair_rates(w_ten, v_ten, settling_collisions)
r_ten = radius(v_ten)

print("CLOSURE LIMIT")
print(f"ln^2 sigma_r = (ln 2)/9: {LN2/9:.5f}")
print(f"sigma_r limit: {sigma_limit:.4f}")
print(f"stationary w by quadrature: {w_closure:.6f}; ln 2: {LN2:.6f}")
print(f"late rate factor 1+2^(1/9): {rate_factor:.4f}")
print(f"sigma_r, closure on moments 0,1,3: {sigma_from_w(w_k3):.4f}")
print(f"sigma_r, closure on moments 0,1/2,1: {sigma_from_w(w_khalf):.4f}")
print("DISCRETE SMOLUCHOWSKI SOLUTION FROM MONOMERS")
for m, s, q in zip(mean_sizes, true_sigma, true_Q):
    print(f"mean size {m:.0f} monomers: sigma_r {s:.4f}, Q {q:.4f}")
print(f"shift of sigma_r, last doubling: {true_sigma[-1]-true_sigma[-2]:.5f}")
print(f"Q required by a fixed reduced shape: {Q_balance:.4f}")
print(f"sigma_r inferred from Q: {sigma_from_w(np.log(true_Q[-1])):.4f}")
print(f"skewness of ln r: {skew:.3f}")
print(f"rate factor: {true_rate:.4f}; relative mass error: {mass_error:.1e}")
print("EXAMPLE INPUTS (rough)")
print(f"temperature: {temperature:.0f} K")
print(f"pressure: {pressure/const.torr:.0f} Torr")
print(f"viscosity: {viscosity:.1e} Pa s")
print(f"silica density: {density:.0f} kg/m3")
print(f"initial median radius: {r_median0*1e9:.0f} nm")
print(f"initial sigma_r: {sigma0:.2f}; Q0: {Q0:.3f}")
print(f"initial number density: {N0*1e-6:.1e} cm^-3")
print("EXAMPLE RESULTS OF THE CLOSURE WITHOUT SLIP (its widths are too small)")
print(f"K0: {K0*1e6:.3e} cm3/s")
print(f"particle volume fraction: {M1:.2e}")
print(f"equivalent silane mole fraction: {silane_fraction*100:.2f} %")
print(f"time to N0/2: {t_half:.1f} s")
print(f"at 60 s: N/N0 {x_60:.4f}, sigma_r {sigma_from_w(w_60):.4f}")
print(f"time to N0/10: {t_ten:.1f} s")
print(f"at N0/10: Q {np.exp(w_ten):.4f}, sigma_r {sigma_from_w(w_ten):.4f}")
print(f"at N0/10: median radius {r_ten*1e9:.0f} nm")
print(f"narrow start sigma_r: {sigma_narrow:.2f}")
print(f"narrow start at N0/10: sigma_r {sigma_from_w(w_narrow_ten):.4f}")
print("NEGLECTED EFFECTS, WITHIN THE CLOSURE")
print(f"mean free path: {free_path*1e9:.1f} nm")
print(f"Knudsen number at median: start {free_path/r_median0:.3f}, "
      f"N0/10 {free_path/r_ten:.3f}")
print(f"slip/no-slip number loss: start {start_ratio:.3f}, "
      f"N0/10 {end_slip[0]/end_brown[0]:.3f}")
print(f"with slip, time to N0/10: {t_slip:.1f} s")
print(f"with slip, sigma_r at N0/10: {sigma_from_w(w_slip):.4f}")
print(f"with slip, sigma_r at N0/1e6: {sigma_from_w(w_slip_late):.4f}")
print("settling/Brownian collisions at N0/10 (swept path, rough estimate):")
print(f"  number loss {end_settle[0]/end_brown[0]:.2f}, "
      f"M2 growth {end_settle[1]/end_brown[1]:.2f}")
print(f"settling distance at N0/10 radius over that time: "
      f"{settling_speed(r_ten)*t_ten*100:.1f} cm")
print(f"agglomerates, D = {fractal_dim}: stationary w {w_fractal:.6f}")
print(f"  sigma of collision radius "
      f"{np.exp(np.sqrt(w_fractal)/fractal_dim):.4f}, "
      f"rate factor {1+2**(1/fractal_dim**2):.4f}")
print("checks complete")
```

It prints:

```
CLOSURE LIMIT
ln^2 sigma_r = (ln 2)/9: 0.07702
sigma_r limit: 1.3199
stationary w by quadrature: 0.693147; ln 2: 0.693147
late rate factor 1+2^(1/9): 2.0801
sigma_r, closure on moments 0,1,3: 1.2815
sigma_r, closure on moments 0,1/2,1: 1.4197
DISCRETE SMOLUCHOWSKI SOLUTION FROM MONOMERS
mean size 100 monomers: sigma_r 1.4450, Q 1.9315
mean size 200 monomers: sigma_r 1.4457, Q 1.9316
mean size 400 monomers: sigma_r 1.4457, Q 1.9316
shift of sigma_r, last doubling: -0.00001
Q required by a fixed reduced shape: 1.9315
sigma_r inferred from Q: 1.3106
skewness of ln r: -0.669
rate factor: 2.1463; relative mass error: 6.2e-13
EXAMPLE INPUTS (rough)
temperature: 350 K
pressure: 760 Torr
viscosity: 2.0e-05 Pa s
silica density: 2200 kg/m3
initial median radius: 200 nm
initial sigma_r: 1.50; Q0: 4.391
initial number density: 5.0e+07 cm^-3
EXAMPLE RESULTS OF THE CLOSURE WITHOUT SLIP (its widths are too small)
K0: 1.611e-10 cm3/s
particle volume fraction: 3.51e-06
equivalent silane mole fraction: 0.37 %
time to N0/2: 57.6 s
at 60 s: N/N0 0.4900, sigma_r 1.4306
time to N0/10: 529.4 s
at N0/10: Q 2.2391, sigma_r 1.3489
at N0/10: median radius 482 nm
narrow start sigma_r: 1.10
narrow start at N0/10: sigma_r 1.3073
NEGLECTED EFFECTS, WITHIN THE CLOSURE
mean free path: 79.8 nm
Knudsen number at median: start 0.399, N0/10 0.165
slip/no-slip number loss: start 1.624, N0/10 1.229
with slip, time to N0/10: 406.2 s
with slip, sigma_r at N0/10: 1.3356
with slip, sigma_r at N0/1e6: 1.3195
settling/Brownian collisions at N0/10 (swept path, rough estimate):
  number loss 0.29, M2 growth 0.84
settling distance at N0/10 radius over that time: 3.6 cm
agglomerates, D = 1.8: stationary w 0.693147
  sigma of collision radius 1.5881, rate factor 2.2385
checks complete
```
